# Debye–Hückel shielding in a two-temperature plasma and in n-type silicon

## Statement

**Conventions.** SI units are used, $e>0$ is the elementary charge, and $\varepsilon=\varepsilon_r\varepsilon_0$ is the permittivity of the medium, with $\varepsilon_r=1$ for a gas plasma. The potential $\varphi$ is zero far from the disturbance. Mobile species $s$ has charge $q_s$, temperature $T_s$ and undisturbed density $n_s$. A uniform immobile charge density $\rho_f$ may be present, and the undisturbed medium is neutral: $\rho_f+\sum_s q_sn_s=0$.

**Premises.** Densities are continuous, and the potential is the mean potential. Each mobile species is isothermal and at rest, with its pressure balancing the electric force. The linear results also require $|q_s\varphi|\ll kT_s$ for every mobile species.

**Linear results.** A fixed point charge $q$ has the potential

$$\varphi(r)=\frac{q}{4\pi\varepsilon r}\,e^{-r/\lambda_D},\qquad \frac1{\lambda_D^2}=\sum_s\frac{q_s^2n_s}{\varepsilon kT_s}. \tag{1}$$

The induced cloud of mobile charge carries the total charge $-q$. A planar grid at $x=0$, held at $\varphi_0$ and absorbing no particles, gives

$$\varphi(x)=\varphi_0\,e^{-|x|/\lambda_D}. \tag{2}$$

For electrons and mobile ions of charge $Ze$, the sum in (1) becomes

$$\frac1{\lambda_D^2}=\frac{e^2}{\varepsilon}\left(\frac{n_e}{kT_e}+\frac{Z^2n_i}{kT_i}\right).$$

The linear premise then demands both $e|\varphi|\ll kT_e$ and $Ze|\varphi|\ll kT_i$. The ion condition is the stricter one when $ZT_e>T_i$.

**Silicon.** In n-type silicon with fully ionised donors, the electrons are taken as the mobile species and the donors as the immobile charge. Holes are omitted. The ion term drops out, and with electron density $n$ and temperature $T$,

$$\lambda_D=\sqrt{\frac{\varepsilon kT}{e^2n}}. \tag{3}$$

**Nonlinear planar result.** Let non-degenerate silicon fill $x>0$, with its surface at $\varphi(0)=-\Phi$, where $\Phi>0$. Put $w_0=e\Phi/kT$. The silicon then carries the positive charge per area

$$Q=en\lambda_D\,g(w_0),\qquad g(w)=\sqrt{2\left(w-1+e^{-w}\right)}. \tag{4}$$

This result does not require $w_0\ll1$.

## Proof of the linear results

Force balance for species $s$ reads $kT_s\nabla n_s(\mathbf r)=-q_sn_s(\mathbf r)\nabla\varphi$. Its integral is the Boltzmann factor $n_s(\mathbf r)=n_s\exp(-q_s\varphi/kT_s)$, with each species keeping its own temperature. Expansion to first order and use of neutrality give the induced charge density

$$\rho=\rho_f+\sum_s q_sn_s\left(1-\frac{q_s\varphi}{kT_s}\right)=-\frac{\varepsilon\varphi}{\lambda_D^2}.$$

Outside the point charge, Poisson's equation $\varepsilon\nabla^2\varphi=-\rho$ therefore becomes

$$\frac{d^2(r\varphi)}{dr^2}=\frac{r\varphi}{\lambda_D^2}.$$

The solution that vanishes at infinity is $r\varphi=Ae^{-r/\lambda_D}$. By Gauss's law, the flux $-4\pi r^2\varepsilon\,d\varphi/dr$ through a small sphere must tend to $q$ as $r\to0$. Hence $A=q/4\pi\varepsilon$, which proves (1). The charge of the cloud is

$$\int_0^\infty\left(-\frac{\varepsilon\varphi}{\lambda_D^2}\right)4\pi r^2\,dr=-\frac{q}{\lambda_D^2}\int_0^\infty r\,e^{-r/\lambda_D}\,dr=-q.$$

In planar geometry the equation is $\varphi''=\varphi/\lambda_D^2$. Decay on both sides and the value $\varphi_0$ at the grid select (2).

## The silicon setting

The electron density is 10²² m$^{-3}$ and the temperature is 300 K. The static dielectric constant of silicon is 11.7, a compiled value listed by the Ioffe Institute for 300 K. Equation (3) gives $\lambda_D=$ 40.9 nm.

For a test charge $q=+e$, the potential (1) reaches $kT/e$ at the radius $r_1$ fixed by

$$r_1e^{r_1/\lambda_D}=\frac{e^2}{4\pi\varepsilon kT}.$$

This gives $r_1=$ 4.29 nm. Since (1) falls monotonically with $r$, it violates its own premise at every $r<r_1$.

The planar problem below has the same restriction, but there the nonlinear equation can be integrated once in closed form. A gate that passes no current holds the silicon surface at $-\Phi$ relative to the deep bulk, with $\Phi=$ 0.3 V. The required quantity is the number $Q/e$ of elementary charges per area in the silicon.

## Wrong attempt

> **This calculation is wrong.**
>
> The electrons follow $n_e(x)=n\,e^{e\varphi/kT}$. Expansion of the exponential gives
>
> $$n_e(x)=n\left(1+\frac{e\varphi}{kT}\right). \tag{5}$$
>
> Poisson's equation becomes $\varphi''=\varphi/\lambda_D^2$, so that $\varphi=-\Phi e^{-x/\lambda_D}$. The charge per area follows from the field at the surface:
>
> $$Q_{\rm lin}=\varepsilon\varphi'(0)=\frac{\varepsilon\Phi}{\lambda_D}=en\lambda_D\,w_0. \tag{6}$$
>
> The answer is $Q_{\rm lin}/e=$ 4.74 × 10¹¹ cm$^{-2}$.

## Symptom

Insert the potential of the attempt into its own density formula:

$$n_e(x)=n\left(1-w_0e^{-x/\lambda_D}\right).$$

Here $w_0=$ 11.6, so the surface density comes out as −1.06 × 10²³ m$^{-3}$. A number density cannot be negative. The density stays below zero down to the depth $\lambda_D\ln w_0=$ 100 nm.

The charge density shows the same contradiction. Removing every electron exposes the donor charge density $en$ and no more. The attempt places $w_0en$ at the surface, which exceeds this bound because $w_0>1$.

## Faulty line

The faulty line is (5). It replaces $e^{e\varphi/kT}$ by $1+e\varphi/kT$ in a region where $e|\varphi|$ exceeds $kT$. The steps from (5) to (6) are correct consequences of that replacement.

In a plasma with mobile ions, the corresponding slip is to expand the ion factor $e^{-Ze\varphi/kT_i}$ where $Ze|\varphi|$ exceeds $kT_i$. The condition $e|\varphi|\ll kT_e$ does not excuse it, since $T_i$ may be smaller than $ZT_e$.

## Mended derivation

Keep the exponential and define $w=-e\varphi/kT$ and $\xi=x/\lambda_D$. Poisson's equation with donor charge $en$ and electron charge $-en\,e^{-w}$ is

$$\varepsilon\frac{d^2\varphi}{dx^2}=-en\left(1-e^{-w}\right).$$

Multiplication by $-e\lambda_D^2/(\varepsilon kT)$ and use of (3) give

$$\frac{d^2w}{d\xi^2}=1-e^{-w}. \tag{7}$$

Multiply by $dw/d\xi$ and integrate from the deep bulk, where $w$ and $dw/d\xi$ vanish:

$$\frac12\left(\frac{dw}{d\xi}\right)^2=\int_0^w\left(1-e^{-s}\right)ds=w-1+e^{-w}.$$

The right side is positive for $w>0$, so the slope cannot change sign. Since $w$ falls from $w_0$ to zero, $dw/d\xi=-g(w)$.

Integrating Poisson's equation over the silicon gives $Q=\varepsilon\varphi'(0)$, because the field vanishes in the deep bulk. Therefore

$$Q=-\frac{\varepsilon kT}{e\lambda_D}\left.\frac{dw}{d\xi}\right|_{0}=\frac{\varepsilon kT}{e\lambda_D}\,g(w_0)=en\lambda_D\,g(w_0),$$

where the last step uses $\varepsilon kT/e=en\lambda_D^2$. This proves (4). In the setting, $g(w_0)=$ 4.61, and the correct answer is

$Q/e=$ **1.88 × 10¹¹ cm$^{-2}$**.

The density $n\,e^{-w}$ is now positive everywhere and never exceeds $n$. Depletion therefore does not take the electrons out of the non-degenerate range.

## Size of the error

**Charge.** Equations (4) and (6) give

$$\frac{Q_{\rm lin}}{Q}=\frac{w_0}{g(w_0)}.$$

In the setting this ratio is 2.52. Its direction follows from $1-e^{-s}<s$ for $s>0$: integration gives $g(w)^2<w^2$, so the linear formula overestimates the charge at every depleting surface potential. For small $w_0$, the expansion $g^2=w_0^2(1-w_0/3+\dots)$ gives

$$\frac{Q_{\rm lin}}{Q}=1+\frac{w_0}{6}+O(w_0^2).$$

For large $w_0$, $g^2/w_0\to2$, and the ratio grows as $\sqrt{w_0/2}$. The table applies both formulas to the same silicon at three surface potentials.

| $\Phi$ (mV) | $w_0$ | $Q_{\rm lin}/e$ (cm$^{-2}$) | $Q/e$ (cm$^{-2}$) | $Q_{\rm lin}/Q$ |
|---:|---:|---:|---:|---:|
| 3 | 0.116 | 4.74 × 10⁹ | 4.65 × 10⁹ | 1.02 |
| 30 | 1.16 | 4.74 × 10¹⁰ | 3.98 × 10¹⁰ | 1.19 |
| 300 | 11.6 | 4.74 × 10¹¹ | 1.88 × 10¹¹ | 2.52 |

**Depth.** Integration of $dw/d\xi=-g$ gives the profile in the form

$$\frac{x}{\lambda_D}=\int_w^{w_0}\frac{ds}{g(s)}. \tag{8}$$

The potential energy $e|\varphi|$ has fallen to $kT$ where $w=1$. Equation (8) puts this point at 165 nm, whereas the linear profile puts it at $\lambda_D\ln w_0=$ 100 nm. The linear depth is too small because $1/g(s)>1/s$.

**Tail.** Separate the logarithm in (8):

$$\frac{x}{\lambda_D}=\ln\frac{w_0}{w}+\int_w^{w_0}\left(\frac1{g(s)}-\frac1s\right)ds.$$

The integrand tends to $1/6$ as $s\to0$, so the integral has a finite limit $C$ as $w\to0$. Deep in the silicon, therefore,

$$\varphi\to-\Phi\,e^{C}e^{-x/\lambda_D},\qquad C=\int_0^{w_0}\left(\frac1{g(s)}-\frac1s\right)ds.$$

The decay length is still $\lambda_D$, but the amplitude is not $\Phi$. In the setting $e^C=$ 5.71, which is the factor by which the linear profile underestimates the magnitude of the potential in the tail.

**Opposite sign.** For an attracting surface with $u_0=e\varphi(0)/kT>0$, the same integration gives

$$|Q|=en\lambda_D\sqrt{2\left(e^{u_0}-1-u_0\right)},$$

provided the accumulated electrons remain non-degenerate. Since $e^s-1>s$ for $s>0$, this charge is larger than $en\lambda_Du_0$. The linear formula thus overestimates the charge in depletion and underestimates it in accumulation.